# Active Slab for Tunnelling Through Uniformly Distributed Traps in a Film: a program that tests the result

```python
# Trap-assisted tunnelling through a film with uniformly distributed traps.
# Result under test: with contact rates nu*exp(-2*kappa*x) and
# nu*exp(-2*kappa*(d-x)), the current density is J = N * I_max * w, where
#   I_max = q*nu*exp(-kappa*d)/2  (current of a trap at mid-film),
#   w = gd(kappa*d)/kappa -> pi/(2*kappa) for a thick film,
#   gd(y) = 2*arctan(tanh(y/2)).
# Symbols: x depth from cathode, d film thickness, kappa amplitude decay
# constant, nu rate prefactor, N trap density in the energy window, q charge.
# Lengths are in nm and energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar

q = const.e


def integral(func, low, high, middle=None):
    points = None if middle is None else [middle]
    return quad(func, low, high, points=points, epsabs=0.0,
                epsrel=1e-9, limit=300)[0]


def gudermannian(y):
    return 2 * np.arctan(np.tanh(y / 2))


def stationary_state(size, transitions):
    """Stationary probabilities of a Markov process {(from, to): rate}."""
    generator = np.zeros((size, size))
    for (start, end), rate in transitions.items():
        generator[end, start] += rate
        generator[start, start] -= rate
    generator[-1, :] = 1.0
    right_side = np.zeros(size)
    right_side[-1] = 1.0
    return np.linalg.solve(generator, right_side)


def series_rate(rate_left, rate_right):
    return rate_left * rate_right / (rate_left + rate_right)


# ---- one-trap, spin and two-trap currents from stationary Markov states ----
a, b, h = 1.7, 0.6, 0.9
f_cath, f_an = 0.93, 0.12
prob = stationary_state(2, {(0, 1): a * f_cath + b * f_an,
                            (1, 0): a * (1 - f_cath) + b * (1 - f_an)})
net_in = a * f_cath * prob[0] - a * (1 - f_cath) * prob[1]
assert abs(net_in - (f_cath - f_an) * series_rate(a, b)) < 1e-12

prob = stationary_state(3, {(0, 1): a, (0, 2): a, (1, 0): b, (2, 0): b})
assert abs(b * (prob[1] + prob[2]) - series_rate(2 * a, b)) < 1e-12

# States: 0 empty, 1 first trap full, 2 second trap full, 3 both full.
prob = stationary_state(4, {(0, 1): a, (2, 3): a, (1, 2): h, (2, 1): h,
                            (2, 0): b, (3, 1): b})
pair_current = b * (prob[2] + prob[3])
assert abs(pair_current - 1 / (1 / a + 1 / h + 1 / b)) < 1e-12

# ---- example parameters (rough, HfO2-like film between metal electrodes) ----
d = 5.0
trap_depth = 2.0
barrier = 2.0
mass_ratio = 0.15
nu = 1e13
density_cm3 = 1e17
bias = 0.5
temperature = 358.0
eps_static = 20.0
eps_optical = 4.0
area_um2 = 1.0

field = bias / d                       # eV per nm for one electron
density_nm3 = density_cm3 * 1e-21
k_unit = np.sqrt(2 * mass_ratio * const.m_e * q) / const.hbar * 1e-9
kappa = k_unit * np.sqrt(trap_depth)


def trap_rate(x, nu_left=nu, nu_right=nu, thickness=d):
    left = nu_left * np.exp(-2 * kappa * x)
    right = nu_right * np.exp(-2 * kappa * (thickness - x))
    return series_rate(left, right)


# ---- width, peak and current from quadrature against the formulas ----
width = np.pi / (2 * kappa)
total_rate = integral(trap_rate, 0, d, d / 2)
peak_fit = minimize_scalar(lambda x: -np.log(trap_rate(x)),
                           bounds=(0, d), method="bounded",
                           options={"xatol": 1e-9})
peak_rate = np.exp(-peak_fit.fun)
width_numeric = total_rate / peak_rate
assert abs(peak_fit.x - d / 2) < 1e-5
assert abs(peak_rate / (nu * np.exp(-kappa * d) / 2) - 1) < 1e-8
assert abs(width_numeric / (gudermannian(kappa * d) / kappa) - 1) < 1e-7
assert abs(width_numeric / width - 1) < 1e-5

thin = 0.5
thin_width = (integral(lambda x: trap_rate(x, thickness=thin), 0, thin)
              / trap_rate(thin / 2, thickness=thin))
assert abs(thin_width / (gudermannian(kappa * thin) / kappa) - 1) < 1e-8
thin_long_form = width - 2 / kappa * np.arctan(np.exp(-kappa * thin))
assert abs(thin_width / thin_long_form - 1) < 1e-8

i_max = q * nu * np.exp(-kappa * d) / 2
j_trap = np.pi * q * density_cm3 * nu * np.exp(-kappa * d) \
    / (4 * kappa * 1e7)
j_numeric = q * density_cm3 * total_rate * 1e-7
assert abs(j_numeric / j_trap - 1) < 1e-5

# ---- meaning of the width ----
half_point = brentq(lambda x: trap_rate(x) / trap_rate(d / 2) - 0.5, d / 2, d)
fwhm = 2 * (half_point - d / 2)
assert abs(fwhm * kappa - np.arccosh(2)) < 1e-8
inside = integral(trap_rate, d / 2 - width / 2, d / 2 + width / 2) / total_rate
assert abs(inside - 2 / np.pi * gudermannian(np.pi / 2)) < 1e-5
x_test = d / 2 + 0.1
state = stationary_state(2, {(0, 1): np.exp(-2 * kappa * x_test),
                             (1, 0): np.exp(-2 * kappa * (d - x_test))})
assert abs(state[1] - 1 / (1 + np.exp(4 * kappa * 0.1))) < 1e-9

# ---- unequal prefactors and spin ----
ratio = 30.0
uneven = minimize_scalar(lambda x: -np.log(trap_rate(x, nu_left=ratio * nu)),
                         bounds=(0, d), method="bounded",
                         options={"xatol": 1e-9})
uneven_total = integral(lambda x: trap_rate(x, nu_left=ratio * nu),
                        0, d, uneven.x)
peak_shift = uneven.x - d / 2
assert abs(peak_shift - np.log(ratio) / (4 * kappa)) < 1e-5
assert abs(uneven_total / np.exp(-uneven.fun) / width - 1) < 1e-4
assert abs(uneven_total / total_rate / np.sqrt(ratio) - 1) < 1e-4
spin_factor = integral(lambda x: trap_rate(x, nu_left=2 * nu),
                       0, d, d / 2) / total_rate
assert abs(spin_factor - np.sqrt(2)) < 1e-4

# ---- scatter between small capacitors, by random trap sets ----
area_nm2 = area_um2 * 1e6
spread = 2 / np.pi * np.sqrt(kappa / (density_nm3 * area_nm2))
rng = np.random.default_rng(12)
devices = 4000
counts = rng.poisson(density_nm3 * area_nm2 * d, devices)
owner = np.repeat(np.arange(devices), counts)
depths = rng.uniform(0, d, counts.sum())
currents = np.bincount(owner, weights=trap_rate(depths), minlength=devices)
spread_random = currents.std() / currents.mean()
# Sampling error of a standard deviation from 4000 devices is about 1 percent.
assert abs(spread_random / spread - 1) < 0.06
assert abs(currents.mean() * q / (area_um2 * 1e-8) / j_trap - 1) < 0.02

# ---- neglected: tilt of the barrier by the field (WKB actions) ----
def exponent_left(x):
    return 4 * k_unit / (3 * field) * ((trap_depth + field * x) ** 1.5
                                       - trap_depth ** 1.5)


def exponent_right(x):
    return 4 * k_unit / (3 * field) * (
        trap_depth ** 1.5 - (trap_depth - field * (d - x)) ** 1.5)


direct_left = 2 * k_unit * integral(
    lambda s: np.sqrt(trap_depth + field * (2.0 - s)), 0, 2.0)
direct_right = 2 * k_unit * integral(
    lambda s: np.sqrt(trap_depth - field * (s - 2.0)), 2.0, d)
assert abs(exponent_left(2.0) / direct_left - 1) < 1e-8
assert abs(exponent_right(2.0) / direct_right - 1) < 1e-8


def tilted_rate(x):
    return nu / (np.exp(exponent_left(x)) + np.exp(exponent_right(x)))


tilt_peak = minimize_scalar(lambda x: -np.log(tilted_rate(x)),
                            bounds=(0, d), method="bounded")
tilt_total = integral(tilted_rate, 0, d, tilt_peak.x)
tilt_width = tilt_total / np.exp(-tilt_peak.fun)
tilt_factor = tilt_total / total_rate

# ---- neglected: thermal occupation of the contacts ----
kt = const.k * temperature / q


def occupation_difference(x):
    f_left = 1 / (1 + np.exp(-field * x / kt))
    f_right = 1 / (1 + np.exp((bias - field * x) / kt))
    return f_left - f_right


thermal_factor = integral(lambda x: trap_rate(x) * occupation_difference(x),
                          0, d, d / 2) / total_rate

# ---- neglected: image-force lowering, trap level held fixed ----
grid = np.linspace(1e-6, d - 1e-6, 10001)
orders = np.arange(1, 301)[:, None] * d
image_sum = 1 / (2 * grid) + np.sum(
    orders / (orders ** 2 - grid ** 2) - 1 / orders, axis=0)
image_unit = q / (8 * np.pi * const.epsilon_0 * eps_optical) * 1e9
lowering = image_unit * image_sum
middle_lowering = lowering[5000]
assert abs(middle_lowering / (image_unit * 2 * np.log(2) / d) - 1) < 1e-4
local_k = k_unit * np.sqrt(np.maximum(trap_depth - lowering, 0))
action = cumulative_trapezoid(local_k, grid, initial=0)
image_rate = nu / (np.exp(2 * action) + np.exp(2 * (action[-1] - action)))
image_total = trapezoid(image_rate, grid)
image_factor = image_total / total_rate
image_width = image_total / image_rate.max()

# ---- sensitivity: trap level shallower by 0.1 eV ----
level_shift = 0.1
kappa_shallow = k_unit * np.sqrt(trap_depth - level_shift)
level_factor = np.exp((kappa - kappa_shallow) * d) * kappa / kappa_shallow

# ---- neglected: direct tunnelling, zero temperature, WKB ----
def transmission(energy):
    top = barrier - energy
    return np.exp(-4 * k_unit / (3 * field) * (top ** 1.5
                                               - (top - bias) ** 1.5))


supply = (integral(lambda e: -e * transmission(e), -bias, 0)
          + bias * integral(transmission, -5.0, -bias))
j_direct = (q * const.m_e / (2 * np.pi ** 2 * const.hbar ** 3)
            * supply * q ** 2 * 1e-4)

# ---- neglected: field of the filled traps on the cathode side ----
charge_field = (q * density_cm3 * 1e6 * d * 1e-9 / 2
                / (eps_static * const.epsilon_0)) * 1e-8

# ---- neglected: two-trap paths, reversible hops with the same prefactor ----
def pair_integral(n_depth, n_excess):
    step = d / n_depth
    depth = (np.arange(n_depth) + 0.5) * step
    excess_step = 8.0 / n_excess
    excess = (np.arange(n_excess) + 0.5) * excess_step
    total = 0.0
    for first in depth:
        distance = np.abs(depth - first)[:, None] + excess[None, :]
        resistance = (np.exp(2 * kappa * first) + np.exp(2 * kappa * distance)
                      + np.exp(2 * kappa * (d - depth))[:, None])
        total += np.sum(2 * np.pi * distance / resistance)
    return total * step ** 2 * excess_step


pair_coarse = pair_integral(100, 160)
pair_fine = pair_integral(160, 240)
# Midpoint sums on two grids must agree to the accuracy that is quoted.
assert abs(pair_coarse / pair_fine - 1) < 0.02
pair_ratio = density_nm3 * pair_fine / (total_rate / nu)
crossover_cm3 = density_cm3 / pair_ratio

# ---- printed numbers ----
print("INPUTS (rough, HfO2-like)")
print(f"film thickness d = {d:.1f} nm")
print(f"trap depth = {trap_depth:.1f} eV, barrier = {barrier:.1f} eV")
print(f"tunnelling mass = {mass_ratio:.2f} m0")
print(f"rate prefactor nu = {nu:.1e} 1/s")
print(f"trap density in window N = {density_cm3:.1e} cm^-3")
print(f"bias = {bias:.1f} V, field = {field * 10:.2f} MV/cm")
print(f"temperature = {temperature:.0f} K, kT = {kt:.4f} eV")
print(f"relative permittivity: static {eps_static:.0f}, "
      f"optical {eps_optical:.0f}")
print("RESULTS")
print(f"kappa = {kappa:.4f} 1/nm, kappa*d = {kappa * d:.3f}")
print(f"slab width pi/(2 kappa) = {width:.4f} nm")
print(f"width by quadrature = {width_numeric:.4f} nm")
print(f"full width at half maximum = {fwhm:.4f} nm")
print(f"current share inside slab = {inside:.4f}")
print(f"contact rate at mid-film = {nu * np.exp(-kappa * d):.3e} 1/s")
print(f"mid-film trap current I_max = {i_max:.3e} A")
print(f"current density J, formula = {j_trap:.3e} A/cm^2")
print(f"current density J, quadrature = {j_numeric:.3e} A/cm^2")
print(f"traps in slab = {density_cm3 * width * 1e-7:.3e} cm^-2")
print(f"capacitor area = {area_um2:.1f} um^2")
print(f"traps in slab per capacitor = {density_nm3 * width * area_nm2:.1f}")
print(f"relative current spread, formula = {spread:.4f}")
print(f"relative current spread, random traps = {spread_random:.4f}")
print("THIN FILM AND UNEQUAL CONTACTS")
print(f"thin film d = {thin:.1f} nm: width = {thin_width:.4f} nm")
print(f"prefactor ratio {ratio:.0f}: peak shift = {peak_shift:.4f} nm")
print(f"spin factor on J = {spin_factor:.4f}")
print("NEGLECTED EFFECTS")
print(f"truncation of width, relative = {1 - gudermannian(kappa*d)*2/np.pi:.2e}")
print(f"field tilt: factor on J = {tilt_factor:.4f}")
print(f"field tilt: width = {tilt_width:.4f} nm")
print(f"field tilt: peak shift = {tilt_peak.x - d / 2:.4f} nm")
print(f"thermal occupation: factor on J = {thermal_factor:.5f}")
print(f"image lowering at mid-film = {middle_lowering:.4f} eV")
print(f"image force: factor on J = {image_factor:.3f}")
print(f"image force: width = {image_width:.4f} nm")
print(f"level shallower by {level_shift:.1f} eV: factor on J = "
      f"{level_factor:.3f}")
print(f"direct tunnelling = {j_direct:.2e} A/cm^2")
print(f"direct / trap-assisted = {j_direct / j_trap:.4f}")
print(f"field of trapped charge = {charge_field:.2e} MV/cm")
print(f"two-trap / one-trap current = {pair_ratio:.3f}")
print(f"density where both are equal = {crossover_cm3:.2e} cm^-3")
print("success")
```

Running it gives:

```
INPUTS (rough, HfO2-like)
film thickness d = 5.0 nm
trap depth = 2.0 eV, barrier = 2.0 eV
tunnelling mass = 0.15 m0
rate prefactor nu = 1.0e+13 1/s
trap density in window N = 1.0e+17 cm^-3
bias = 0.5 V, field = 1.00 MV/cm
temperature = 358 K, kT = 0.0309 eV
relative permittivity: static 20, optical 4
RESULTS
kappa = 2.8061 1/nm, kappa*d = 14.030
slab width pi/(2 kappa) = 0.5598 nm
width by quadrature = 0.5598 nm
full width at half maximum = 0.4693 nm
current share inside slab = 0.7390
contact rate at mid-film = 8.067e+06 1/s
mid-film trap current I_max = 6.462e-13 A
current density J, formula = 3.617e-03 A/cm^2
current density J, quadrature = 3.617e-03 A/cm^2
traps in slab = 5.598e+09 cm^-2
capacitor area = 1.0 um^2
traps in slab per capacitor = 56.0
relative current spread, formula = 0.1066
relative current spread, random traps = 0.1073
THIN FILM AND UNEQUAL CONTACTS
thin film d = 0.5 nm: width = 0.3880 nm
prefactor ratio 30: peak shift = 0.3030 nm
spin factor on J = 1.4142
NEGLECTED EFFECTS
truncation of width, relative = 1.03e-06
field tilt: factor on J = 1.0483
field tilt: width = 0.5645 nm
field tilt: peak shift = -0.0897 nm
thermal occupation: factor on J = 0.99903
image lowering at mid-film = 0.0499 eV
image force: factor on J = 2.307
image force: width = 0.5671 nm
level shallower by 0.1 eV: factor on J = 1.464
direct tunnelling = 1.26e-03 A/cm^2
direct / trap-assisted = 0.3475
field of trapped charge = 2.26e-03 MV/cm
two-trap / one-trap current = 0.048
density where both are equal = 2.09e+18 cm^-3
success
```
